# Stress-driven reconstruction: three strips on two wells

## Statement to be shown

Compress the top layer of a crystal along one in-plane direction, adding atoms from the bulk so that the covered area stays fixed. Conventions:

- $\varepsilon>0$ is the number of added atomic strips per strip of the layer below.
- $\gamma$ is the surface energy, $f$ the surface stress, both per area.
- $\mu$ is the shear modulus, $b$ the Burgers vector, $h$ the layer spacing, $C$ the stretching modulus of the layer.

Energy change per area in the continuum picture:

$$F(\varepsilon)=\tfrac12 Ch\,\varepsilon^2+\alpha\mu b\,\varepsilon-(f-\gamma)\,\varepsilon .$$

The terms are uniform strain, misfit dislocations (one per length $b/\varepsilon$, line energy $\alpha\mu b^2$), and surface-stress gain. For constant $\alpha$, $F<0$ at some small $\varepsilon$ if and only if

$$\beta\equiv\frac{f-\gamma}{\mu b}>\alpha .$$

## Model

Divide the layer into parallel strips of width $b$. All energies below are per unit strip length.

- Each strip carries surface energy $\gamma b$. Bulk atoms are the zero of energy.
- Neighbouring strips at distance $d$ have energy $f(d-b)+\tfrac k2(d-b)^2$.
- The substrate is rigid. It offers parabolic wells of period $b$; a strip displaced by $u$ from the nearest well centre costs $\tfrac K2u^2$.
- Strips move only along the compression direction.

Equating these energies to those of a slab of thickness $h$ gives $k=Ch/b$ and $K=\mu b/h$.

If wells and strips are stretched together by a strain $e$, the energy per actual area is $(\gamma+fe)/(1+e)$ to first order in $e$ in the numerator. Its slope at $e=0$ is $f-\gamma$, as Shuttleworth's relation requires.

## Three strips, two wells

Take a periodic cell of length $2b$. Unreconstructed, it holds two strips at the well centres, with energy $2\gamma b$. Add one strip, so $\varepsilon=1/2$. This is the smallest cell of the kind in which one strip stays in register (see the exercise).

Two strips share a well at $\pm\sigma$; the third sits at the centre of the other well. The distances are $2\sigma,\ b-\sigma,\ b-\sigma$.

**Linear terms.** The extra strip costs $\gamma b$. The distances sum to $2b$ instead of $3b$, which gives $-fb$. Together: $-(f-\gamma)b$, whatever $\sigma$ is.

**Quadratic terms.**

$$E(\sigma)=\tfrac k2(2\sigma-b)^2+k\sigma^2+K\sigma^2,\qquad E'(\sigma)=0\ \Rightarrow\ \sigma=\frac{kb}{3k+K}<\frac b3 .$$

Both strips therefore do lie in the shared well. Inserting $\sigma$:

$$E_3=\frac{kb^2}{2}\,\frac{K+k}{K+3k},\qquad \Delta E=E_3-(f-\gamma)b .$$

With $\alpha_3=E_3/(\mu b^2)$, the three-strip state is favoured when

$$\boxed{\beta>\alpha_3=\frac{k}{2\mu}\,\frac{K+k}{K+3k}}$$

**No other choice of wells does better.** Let neighbour $i$ have well centres $(1-m_i)b$ apart, with integers $m_i$ and $\sum m_i=1$. Minimising over all three displacements gives

$$E=\frac{kb^2}{2}\left[\frac13+\frac{K}{K+3k}\Big(\sum_i m_i^2-\frac13\Big)\right].$$

The least possible $\sum m_i^2$ is 1, which is the state above.

## Longer periods

Put $M$ strips on $M-1$ wells, so $\varepsilon=1/(M-1)$, again with one shared well. The linear terms are still $-(f-\gamma)b$. Number the strips $j=0,\dots,M-1$, from the one at $+\sigma$ round to the one at $-\sigma$. Force balance is solved by

$$u_j=A\sinh\!\big[\kappa\big(\tfrac{M-1}{2}-j\big)\big],\qquad 4k\sinh^2\frac{\kappa}{2}=K .$$

The balance of strip 0 fixes $A$ through $\frac b2=A\sinh\frac{M\kappa}2\cosh\frac\kappa2$, and then $\frac b2-\sigma=A\cosh\frac{M\kappa}2\sinh\frac\kappa2$. At the minimum the terms quadratic in $u$ equal half the size of the linear term $-2kb\sigma$, so $E_M=kb\big(\frac b2-\sigma\big)$ and

$$\alpha_M=\frac{E_M}{\mu b^2}=\alpha_\infty\coth\frac{M\kappa}{2},\qquad \alpha_\infty=\frac{k}{2\mu}\sqrt{\frac{K}{K+4k}} .$$

Since $\coth$ falls towards 1 as $M$ grows, some period of this family is favoured if and only if $\beta>\alpha_\infty$.

## Comparison with the continuum statement

Dividing by the cell length $(M-1)b$ gives the energy per area

$$F=\mu b\,\varepsilon\,(\alpha_M-\beta).$$

Split $\alpha_M$ into uniform compression, $k/(2\mu M)$, and the rest, which is misfit. The uniform part contributes

$$\frac{Ch}{2}\,\frac{\varepsilon^2}{1+\varepsilon},$$

which is the continuum elastic term to order $\varepsilon^2$. The misfit part tends to $\alpha_\infty$ as $\varepsilon\to0$. The criterion is recovered with $\alpha=\alpha_\infty$.

One difference remains. The misfit coefficient is not constant: it contains $-k/(2\mu M)$, which cancels the uniform part. Beyond the linear cost there remains the factor $\coth\frac{M\kappa}2=1+2/(e^{M\kappa}-1)$, a repulsion between dislocations that decays exponentially with their spacing.

## Numbers for a nickel model

Compiled room-temperature constants of Ni (Blaschke): $C_{11}=$ 248.1 GPa, $C_{12}=$ 154.9 GPa, $C_{44}=$ 124.2 GPa. The model is taken as isotropic, with Voigt averages

$$\mu=\frac{C_{11}-C_{12}+3C_{44}}5,\quad B=\frac{C_{11}+2C_{12}}3,\quad \nu=\frac{3B-2\mu}{2(3B+\mu)} .$$

These give $\mu=$ 93.2 GPa and $\nu=$ 0.285. With the other strains held at zero, $C=B+\tfrac43\mu=$ 310 GPa. For the close-packed planes of an fcc crystal, with $b$ equal to the nearest-neighbour distance, $h/b=\sqrt{2/3}$. Hence $k=$ 253 GPa and $K=$ 114 GPa.

| $M$ | $\varepsilon$ | uniform part | misfit part | $\alpha_M$ |
|---|---|---|---|---|
| 3 | 1/2 | 0.453 | 0.118 | 0.571 |
| 6 | 1/5 | 0.227 | 0.223 | 0.449 |
| 12 | 1/11 | 0.113 | 0.320 | 0.433 |
| $\infty$ | 0 | 0 | 0.432 | 0.432 |

**Dislocation estimate of $\alpha$.** A straight edge dislocation in an infinite isotropic medium has line energy $\frac{\mu b^2}{4\pi(1-\nu)}\ln\frac R{r_0}$, with outer and inner cutoffs $R$ and $r_0$. Setting the logarithm to 1 gives

$$\alpha_{\rm d}=\frac1{4\pi(1-\nu)}=\text{0.111} .$$

The strip model has the larger coefficient; the two agree if the logarithm is set to 3.88. The form of the criterion is thus common to both, while the value of $\alpha$ depends on the description of the dislocation.

**Verdict for assumed surface data.** Assume $b=$ 0.25 nm, $\gamma=$ 2 J/m² and $f=$ 3 J/m². Then $\beta=$ 0.0429.

| coefficient used | least $f-\gamma$ for reconstruction (J/m²) |
|---|---|
| $\alpha_3$ | 13.3 |
| $\alpha_\infty$ | 10.1 |
| $\alpha_{\rm d}$ | 2.59 |

The assumed $f-\gamma=$ 1.00 J/m² lies below all three, so this model surface stays unreconstructed by each criterion. Forcing it into the three-strip state would cost 6.15 J/m².

## Exercise

Put two strips on one well. Find their displacements and $\alpha_2$.

*Answer.* The strips sit at $\pm\sigma$ with distances $2\sigma$ and $b-2\sigma$. Minimising $\tfrac k2(2\sigma-b)^2+2k\sigma^2+K\sigma^2$ gives $\sigma=kb/(4k+K)$, so neither strip is in register, and

$$\alpha_2=\frac{k}{2\mu}\,\frac{K+2k}{K+4k}=\text{0.748}$$

for the constants above.